**Problem 1. Which cut-offs can a scaled size distribution have?**

**Lecturer:** Take spherical precipitates in a dilute matrix, with diffusion-controlled exchange, constant total precipitate volume and no nucleation. The growth law is
$$\frac{dR}{dt}=\frac{A}{R}\left(\frac1{R^*}-\frac1R\right),$$
where $R^*(t)$ is the critical radius and $A$ is a constant with the unit volume per time. Set $u=R/R^*$ and $d\tau=A\,dt/R^{*3}$.

**Student:** Who decides what $R^*$ is?

**Lecturer:** Volume conservation does. The sum of $R^2\,dR/dt=A(R/R^*-1)$ over all particles must vanish, so $R^*$ equals the mean radius.

*Solution.* The chain rule gives
$$\frac{du}{d\tau}=w(u)=\frac{u-1}{u^2}-\kappa u,\qquad \kappa=\frac{1}{3A}\frac{dR^{*3}}{dt}.$$
A scaled distribution with a growing $R^*$ needs a constant $\kappa>0$. Its largest particle stays at a fixed $u_m$, so $w(u_m)=0$:
$$\kappa=\frac{u_m-1}{u_m^3},\qquad R^{*3}=3At\,\frac{u_m-1}{u_m^3},$$
with $t$ counted from the extrapolated instant at which $R^*=0$.

**Student:** That equation can have two positive roots. Which one is the cut-off?

**Lecturer:** The function $(u-1)/u^3$ has slope $(3-2u)/u^4$. It rises up to $u=3/2$, where it equals $4/27$, and then falls. For $0<\kappa<4/27$ there is one root on each side of $3/2$. Just below the smaller root $w<0$, and just below the larger one $w>0$. The particle balance will choose between them.

**Problem 2. Find the scaled distribution for a given $u_m$.**

*Solution.* Let $N(\tau)$ be the number of particles and $g(u)$ their normalised distribution. Constant volume means $N\propto R^{*-3}$. Since $d\ln R^{*3}/d\tau=3\kappa$, we have $dN/d\tau=-3\kappa N$, and the continuity equation becomes
$$\frac{d(wg)}{du}=3\kappa g .$$
Let $G(u)=\int_u^{u_m}g\,du'$ be the fraction of particles above $u$. No particle crosses the cut-off, so integration from $u$ to $u_m$ gives $-wg=3\kappa G$.

**Lecturer:** Now read off the sign. Both $g$ and $G$ are positive just below the cut-off, so $w$ must be negative there. That rules out the larger root and leaves $1<u_m\le 3/2$.

**Student:** And every value in that range works?

**Lecturer:** Yes. With $g=-G'$ and $G(0)=1$,
$$G(u)=\exp\left(-3\kappa\int_0^u\frac{dv}{|w(v)|}\right).$$
The integral diverges at $u_m$, so $G$ falls to zero there. Each $u_m$ in the range therefore has its own scaled solution.

**Problem 3. How does each member of the family end at its cut-off?**

*Solution.* Write $\delta=u_m-u$. The slope of $w$ at the cut-off is
$$s=w'(u_m)=\frac{3-2u_m}{u_m^3}.$$
For $u_m<3/2$ we have $|w|\approx s\delta$ near the edge, hence
$$G\propto\delta^{3\kappa/s},\qquad g\propto\delta^{\,3\kappa/s-1},\qquad \frac{3\kappa}{s}=\frac{3(u_m-1)}{3-2u_m}.$$

**Student:** At $u_m=3/2$ you divide by zero.

**Lecturer:** There the zero is double. With $\kappa=4/27$ the leading term is $|w|\approx2\kappa\delta^2$, so the leading term of $\ln G$ is $-3/(2\delta)$. This member, the Lifshitz–Slyozov–Wagner (LSW) solution, vanishes faster than any power of $\delta$.

**Problem 4. Which member does the initial distribution select?**

**Lecturer:** Let the initial density behave as $c(R_m-R)^p$ just below its largest radius $R_m$, with $c>0$ and $p>-1$. As a premise, suppose that the scaled distribution approaches some member of the family, with $\kappa$ and the upper edge tending to that member's values.

**Student:** Long times should erase the initial details. Why would $p$ survive?

*Solution.* Follow the gap $\delta$ between the largest particle and a tagged one. By the mean value theorem $d\delta/d\tau=w'(\xi)\,\delta$, with $\xi$ inside the gap. Choose the tagged particle so that at a late $\tau$ its gap has a fixed small value, and count the particles above it in two ways.

1. First take $u_m<3/2$, so $s>0$. Traced backward, the gap shrinks exponentially, and $w'(\xi)$ is close to $s$ over nearly the whole history. The initial gap therefore decreases with $\tau$ at the long-run exponential rate $s$. The number above the tagged particle is proportional to the initial gap to the power $p+1$, so it decreases at the rate $(p+1)s$.
2. The same number is $N$ times a fraction that tends to a positive constant. It decreases at the rate $3\kappa$.

Equating the rates gives
$$(p+1)(3-2u_m)=3(u_m-1)\quad\Longrightarrow\quad u_m=\frac{3p+6}{2p+5}.$$

**Student:** You assumed $s>0$. Perhaps the LSW member slips through with $s=0$.

**Lecturer:** Test it. Near $u=3/2$ its $w'$ is as small as you like if the chosen gap is small enough. The first count then decreases more slowly than the required rate $3\kappa=4/9$, which is a contradiction. So no finite $p$ leads to $u_m=3/2$. The formula reaches that value in the limit $p\to\infty$.

**Problem 5. Apply the result to a distribution that ends in a step.**

**Lecturer:** A step has a finite, nonzero density at $R_m$, so $p=0$ and
$$u_m=\frac65,\qquad \kappa=\frac{1/5}{(6/5)^3}.$$
The coefficient $3\kappa$ in $R^{*3}=3\kappa At$ is 0.3472, against 0.4444 for LSW.

**Student:** Does the scaled solution really keep a step?

*Solution, shape.* Put $a=6/5$ and $Q=6a-au-u^2$. The cubic factorises as $\kappa u^3-u+1=\kappa(a-u)Q$, and partial fractions give
$$\frac{G'}{G}=-\frac{3u^2}{(a-u)Q}=-\frac1{a-u}+\frac{4u+5a}{Q}.$$
With $b^2=6a+a^2/4$, integration and $g=-G'$ yield, for $0<u<a$,
$$g(u)=\frac{3(6a)^2}{a}\,\frac{u^2}{Q^3}\exp\left\{\frac{3a}{b}\left[\operatorname{artanh}\frac{u+a/2}{b}-\operatorname{artanh}\frac{a}{2b}\right]\right\}.$$
The logarithmic derivative of $g$,
$$\frac2u+\frac{3(a+2u)+3a}{Q},$$
is positive. So $g$ climbs all the way to the edge, reaches 4.83 there and drops to zero in a step.

*Solution, numbers.* Consider model precipitates in a semiconductor crystal with an assumed $A$ of 2 nm³/s. They start in this scaled form with an assumed critical radius of 5 nm and are annealed for 3600 s. Since $\kappa$ is constant from the start,
$$R^{*3}=R_0^{*3}+3\kappa A\,\Delta t,$$
where $R_0^*$ is the initial critical radius and $\Delta t$ the annealing time. The second row of the table starts from the same critical radius, but in LSW form.

| Starting form | Final $R^*$ (nm) | Largest radius (nm) |
|---|---|---|
| Step, $p=0$ | 13.8 | 16.6 |
| LSW | 14.9 | 22.4 |

Because $N\propto R^{*-3}$, 4.76 percent of the particles in the step-ended model survive.

**Student:** Suppose I replace the step by a linear ramp over a tiny width $\varepsilon$. I remove hardly any particles. Surely the answer stays at $6/5$?

**Lecturer:** The removed fraction goes to zero with $\varepsilon$, but for every $\varepsilon>0$ the edge now has $p=1$. Under the premise of Problem 4 the late-time cut-off is then $u_m=9/7$, and the coefficient $3\kappa$ becomes 0.4033. This is the sense in which selection is weak: an arbitrarily small change at the upper edge changes the member that is selected. For an edge left as a step, the same premise gives
$$u_m=\frac65,\qquad R^{*3}=\frac{3/5}{(6/5)^3}\,At .$$